# Counterion Density and Pressure Between Equally Charged Plates in Mean-Field Theory: verification in Python

```python
# RESULT UNDER TEST
# Counterions alone between two equally charged plates at x = -d/2 and +d/2:
#   n(x) = n_mid / cos(K x)^2,   K^2 = 2 pi lB z^2 n_mid,
#   K tan(K d/2) = 1/b,          pressure = kT * n_mid.
# Symbols: d gap; s plate charge number per area; z counterion valence;
# lB Bjerrum length; b = 1/(2 pi z lB s) Gouy-Chapman length.
# Internal units: nm for length, kT for energy, so pressure is in kT/nm^3.
import numpy as np
import mpmath
from scipy import constants as const
from scipy.integrate import solve_bvp
from scipy.optimize import brentq

PI = np.pi


def bjerrum(temperature, permittivity):
    kt = const.k * temperature
    return const.e**2 / (4*PI*const.epsilon_0*permittivity*kt) * 1e9


def closed_form(d, s, z, lB):
    """Return K and midplane density from the derived formulas."""
    ratio = d * PI * z * lB * s          # d/(2b)
    u = brentq(lambda v: v*np.sin(v) - ratio*np.cos(v), 0, PI/2,
               xtol=1e-14)
    K = 2*u/d
    return K, K**2/(2*PI*lB*z**2)


def numerical_profile(d, s, z, lB):
    """Solve for enclosed ion number m(x) and log density, 0 < x < d/2."""
    half = d/2
    x = np.linspace(0, half, 101)
    start = np.array([s/z*x/half, np.full_like(x, np.log(s/(z*half)))])
    sol = solve_bvp(
        lambda x, y: np.array([np.exp(y[1]), 4*PI*lB*z**2*y[0]]),
        lambda left, right: np.array([left[0], right[0] - s/z]),
        x, start, tol=1e-9, max_nodes=30000)
    assert sol.success
    return sol.sol


NODES, WEIGHTS = np.polynomial.legendre.leggauss(80)


def free_energy(d, z, lB, profile, amplitude=0.0):
    """Free energy per area; amplitude adds a neutral change of density."""
    half = d/2
    x = half*(NODES + 1)/2
    m, log_n = profile(x)
    m = m + amplitude*np.sin(PI*x/half)
    n = np.exp(log_n) + amplitude*PI/half*np.cos(PI*x/half)
    density = n*(np.log(n) - 1) + 2*PI*lB*z**2*m**2
    return 2*np.sum(WEIGHTS*density)*half/2


# Inputs of the worked example (rough typical values)
T, eps_water, eps_silica = 298.15, 78.4, 3.9
sigma_uC, gap, valence = 1.0, 5.0, 1
salt_mM, ion_diameter, hamaker = 0.1, 0.66, 0.7e-20
hot_T, hot_eps, dipole_debye = 333.15, 67.0, 2.0
s0 = sigma_uC*1e-2/const.e*1e-18
lB0 = bjerrum(T, eps_water)
b0 = 1/(2*PI*valence*lB0*s0)
kPa = const.k*T*1e27/1e3                 # one kT/nm^3 in kPa
mM = 1e27/const.N_A                      # one ion/nm^3 in mmol/L

# Profile, uniform stress, contact density, and pressure from work
profile_error = work_error = 0.0
for d, z in [(2.0, 1), (5.0, 1), (20.0, 1), (5.0, 2)]:
    K, n_mid = closed_form(d, s0, z, lB0)
    prof = numerical_profile(d, s0, z, lB0)
    x = np.linspace(0, d/2, 57)
    m, log_n = prof(x)
    n = np.exp(log_n)
    error = np.max(np.abs(n*np.cos(K*x)**2/n_mid - 1))
    profile_error = max(profile_error, error)
    stress = n - 2*PI*lB0*z**2*m**2
    assert np.max(np.abs(stress/n_mid - 1)) < 1e-5
    assert abs((n[-1] - n[0])/(2*PI*lB0*s0**2) - 1) < 1e-5
    step = 0.004*d
    F = [free_energy(g, z, lB0, numerical_profile(g, s0, z, lB0))
         for g in (d - step, d + step)]
    work_pressure = (F[0] - F[1])/(2*step)
    work_error = max(work_error, abs(work_pressure/n_mid - 1))
    F0 = free_energy(d, z, lB0, prof)
    Fp = free_energy(d, z, lB0, prof, 0.01*s0/z)
    Fm = free_energy(d, z, lB0, prof, -0.01*s0/z)
    assert Fp > F0 and Fm > F0
    assert abs(Fp - Fm) < 0.05*(Fp + Fm - 2*F0)
assert profile_error < 1e-5
assert work_error < 1e-4                 # finite-difference error

# Narrow-gap and wide-gap laws
d = 0.01*b0
narrow = closed_form(d, s0, 1, lB0)[1]/(2*s0/d)
assert abs((1 - narrow)/(d/(6*b0)) - 1) < 0.01
d = 200*b0
wide = PI/(2*lB0*(d + 2*b0)**2)
assert abs(closed_form(d, s0, 1, lB0)[1]/wide - 1) < 1e-4

# Worked example
K0, n0 = closed_form(gap, s0, valence, lB0)
u0 = K0*gap/2
n_wall = n0/np.cos(u0)**2
P0 = n0*kPa
drop_mV = -2*np.log(np.cos(u0))*const.k*T/const.e/valence*1e3
field = sigma_uC*1e-2/(const.epsilon_0*eps_water)


# Reservoir salt: complete equation with both ion species
def salt_pressure(c):
    x = np.linspace(0, gap/2, 201)
    start = np.array([2*np.log(np.cos(K0*x)) - np.log(n0/c),
                      -2*K0*np.tan(K0*x)])
    sol = solve_bvp(
        lambda x, y: np.array([y[1], 8*PI*lB0*c*np.sinh(y[0])]),
        lambda left, right: np.array([left[1],
                                      right[1] + 4*PI*lB0*s0]),
        x, start, tol=1e-9, max_nodes=30000)
    assert sol.success
    return 2*c*(np.cosh(sol.sol(0.0)[0]) - 1)


c0 = salt_mM/mM
P_salt = salt_pressure(c0)
assert abs((P_salt/n0 - 1)/(-2*c0/n0) - 1) < 0.05

# Finite ions: centres stay one radius away from each wall
P_size = closed_form(gap - ion_diameter, s0, 1, lB0)[1]
packing = n_wall*PI/6*ion_diameter**3

# Charge regulation: s * wall density keeps its isolated-plate value
isolated = s0*(2*PI*lB0*s0**2 + 2*c0)


def regulation(s):
    return s*(closed_form(gap, s, 1, lB0)[1] + 2*PI*lB0*s**2) - isolated


s_reg = brentq(regulation, 1e-3*s0, s0)
P_reg = closed_form(gap, s_reg, 1, lB0)[1]


# One-loop fluctuation pressure, with ion-free strips at dielectric walls
def log_det(k, d, K, eta):
    """Log determinant of the linearised equation, scaled by exp(-k d)."""
    w = (d - ion_diameter)/2
    t = np.tan(K*w)
    sec2 = 1 + t*t
    ch, sh = (1 + np.exp(-2*k*w))/2, -np.expm1(-2*k*w)/2
    even = ch + K*t*sh/k
    d_even = k*sh + K*t*ch + K**2*sec2*sh/k
    norm = k**2 + K**2
    odd = (k*sh + K*t*ch)/norm
    d_odd = (k**2*ch + K*t*k*sh + K**2*sec2*ch)/norm
    C = (1 + np.exp(-k*ion_diameter))/2
    S = -np.expm1(-k*ion_diameter)/2
    wall_even = d_even*(C + eta*S) + k*even*(S + eta*C)
    wall_odd = d_odd*(C + eta*S) + k*odd*(S + eta*C)
    return np.log(wall_even) + np.log(wall_odd)


def fluctuation_pressure(eta, ions=True):
    t, wt = np.polynomial.legendre.leggauss(400)
    low, high = np.log(1e-6), np.log(400.0)
    k = np.exp(low + (high - low)*(t + 1)/2)
    wt = wt*(high - low)/2*k
    step = 0.01
    values = []
    for d in (gap - step, gap + step):
        K = closed_form(d - ion_diameter, s0, 1, lB0)[0] if ions else 0.0
        values.append(log_det(k, d, K, eta))
    slope = (values[1] - values[0])/(2*step)
    return -np.sum(wt*k*slope)/(4*PI)


eta0 = eps_silica/eps_water
contrast = (1 - eta0)/(1 + eta0)
static_vdw = -float(mpmath.polylog(3, contrast**2))/(8*PI*gap**3)
assert abs(fluctuation_pressure(eta0, False)/static_vdw - 1) < 1e-4

# Determinant formula against a finite-volume matrix
k_test, cells = 0.5, 1500
h = gap/cells
x = (np.arange(cells) + 0.5)*h - gap/2
K_size = closed_form(gap - ion_diameter, s0, 1, lB0)[0]
inside = np.abs(x) < (gap - ion_diameter)/2
kappa2 = np.zeros(cells)
kappa2[inside] = 2*K_size**2/np.cos(K_size*x[inside])**2
diag = np.full(cells, 2/h + h*k_test**2)
diag[[0, -1]] += -1/h + 1/(h/2 + 1/(eta0*k_test))
matrix = np.diag(diag) - (np.eye(cells, k=1) + np.eye(cells, k=-1))/h
log_plain = np.linalg.slogdet(matrix)[1]
log_ions = np.linalg.slogdet(matrix + np.diag(h*kappa2))[1]
formula = (log_det(k_test, gap, K_size, eta0)
           - log_det(k_test, gap, 0.0, eta0))
assert abs((log_ions - log_plain)/formula - 1) < 1e-3

P_fluct = fluctuation_pressure(eta0)
P_fluct_same = fluctuation_pressure(1.0)

# Remaining estimates
P_vdw = -hamaker/(6*PI*(gap*1e-9)**3)/1e3
hot_n = closed_form(gap, s0, 1, bjerrum(hot_T, hot_eps))[1]
P_hot = hot_n*const.k*hot_T*1e27/1e3
dipole = dipole_debye*1e-21/const.c
alignment = dipole*field/(const.k*T)

print(f"Temperature: {T:.2f} K")
print(f"Relative permittivity, water: {eps_water:.1f}; "
      f"silica: {eps_silica:.1f}")
print(f"Charge per plate (magnitude): {sigma_uC:.2f} uC/cm2")
print(f"Charge number per area s: {s0:.5f} nm^-2")
print(f"Gap d: {gap:.2f} nm; counterion valence: {valence}")
print(f"Bjerrum length: {lB0:.4f} nm")
print(f"Gouy-Chapman length b: {b0:.4f} nm")
print(f"d/(2b): {gap/(2*b0):.4f}; root u = Kd/2: {u0:.4f}")
print(f"K: {K0:.4f} nm^-1")
print(f"Midplane density: {n0:.5f} nm^-3 = {n0*mM:.2f} mmol/L")
print(f"Wall density: {n_wall:.5f} nm^-3")
print(f"Wall minus midplane density: {n_wall-n0:.5f} nm^-3")
print(f"Potential drop, midplane to wall: {drop_mV:.2f} mV")
print(f"Field at wall: {field/1e8:.4f} MV/cm")
print(f"Pressure: {P0:.2f} kPa = {P0*1e3/const.torr:.1f} Torr")
print(f"Largest relative profile error: {profile_error:.1e}")
print(f"Largest relative error, pressure from work: {work_error:.1e}")
print("Gap (nm), P, narrow law 2s kT/d, wide law with d+2b (kPa):")
for d in (1.0, 2.0, 5.0, 10.0, 20.0, 50.0):
    p = closed_form(d, s0, 1, lB0)[1]*kPa
    print(f"  {d:5.1f} {p:9.3f} {2*s0/d*kPa:9.3f} "
          f"{PI/(2*lB0*(d+2*b0)**2)*kPa:9.3f}")
print("Neglected effects at the example gap:")
print(f"Reservoir salt: {salt_mM:.2f} mmol/L")
print(f"Pressure with salt: {P_salt*kPa:.2f} kPa "
      f"({100*(P_salt/n0-1):+.2f} %)")
print(f"Ion diameter (hydrated, rough): {ion_diameter:.2f} nm")
print(f"Pressure with wall exclusion: {P_size*kPa:.2f} kPa "
      f"({100*(P_size/n0-1):+.1f} %)")
print(f"Ion volume fraction at wall: {packing:.5f}")
print(f"Regulated plate charge: {sigma_uC*s_reg/s0:.3f} uC/cm2")
print(f"Pressure with regulation: {P_reg*kPa:.2f} kPa "
      f"({100*(P_reg/n0-1):+.1f} %)")
print(f"Coupling z^2 lB/b: {valence**2*lB0/b0:.4f}")
print(f"Fluctuation pressure, silica walls: {P_fluct*kPa:+.2f} kPa")
print(f"Fluctuation pressure, no dielectric contrast: "
      f"{P_fluct_same*kPa:+.2f} kPa")
print(f"Static van der Waals part without ions: "
      f"{static_vdw*kPa:+.3f} kPa")
print(f"Hamaker constant (total, rough): {hamaker:.1e} J")
print(f"Van der Waals pressure: {P_vdw:+.2f} kPa")
print(f"Hot rinse: {hot_T:.2f} K, relative permittivity {hot_eps:.1f}")
print(f"Pressure in hot rinse: {P_hot:.2f} kPa "
      f"({100*(P_hot/P0-1):+.1f} %)")
print(f"Water dipole (rough): {dipole_debye:.1f} D; "
      f"dipole energy/kT at wall: {alignment:.4f}")
print("all assertions hold")
```

Output:

```
Temperature: 298.15 K
Relative permittivity, water: 78.4; silica: 3.9
Charge per plate (magnitude): 1.00 uC/cm2
Charge number per area s: 0.06242 nm^-2
Gap d: 5.00 nm; counterion valence: 1
Bjerrum length: 0.7149 nm
Gouy-Chapman length b: 3.5670 nm
d/(2b): 0.7009; root u = Kd/2: 0.7509
K: 0.3004 nm^-1
Midplane density: 0.02009 nm^-3 = 33.35 mmol/L
Wall density: 0.03758 nm^-3
Wall minus midplane density: 0.01750 nm^-3
Potential drop, midplane to wall: 16.10 mV
Field at wall: 0.1441 MV/cm
Pressure: 82.69 kPa = 620.2 Torr
Largest relative profile error: 1.7e-11
Largest relative error, pressure from work: 9.6e-06
Gap (nm), P, narrow law 2s kT/d, wide law with d+2b (kPa):
    1.0   490.716   513.852   136.711
    2.0   234.617   256.926   108.415
    5.0    82.686   102.770    61.433
   10.0    34.274    51.385    30.810
   20.0    12.635    25.693    12.285
   50.0     2.780    10.277     2.771
Neglected effects at the example gap:
Reservoir salt: 0.10 mmol/L
Pressure with salt: 82.19 kPa (-0.60 %)
Ion diameter (hydrated, rough): 0.66 nm
Pressure with wall exclusion: 97.86 kPa (+18.3 %)
Ion volume fraction at wall: 0.00566
Regulated plate charge: 0.721 uC/cm2
Pressure with regulation: 63.14 kPa (-23.6 %)
Coupling z^2 lB/b: 0.2004
Fluctuation pressure, silica walls: +0.60 kPa
Fluctuation pressure, no dielectric contrast: -5.29 kPa
Static van der Waals part without ions: -1.228 kPa
Hamaker constant (total, rough): 7.0e-21 J
Van der Waals pressure: -2.97 kPa
Hot rinse: 333.15 K, relative permittivity 67.0
Pressure in hot rinse: 91.52 kPa (+10.7 %)
Water dipole (rough): 2.0 D; dipole energy/kT at wall: 0.0233
all assertions hold
```
